# Hopf index of a localized polar texture from a Fourier-space vector potential

## What symmetry and dimensions allow

Let $\mathbf P(\mathbf r)$ be a polarization field without zeros and $\mathbf n=\mathbf P/|\mathbf P|$ its direction. A topological number of $\mathbf n$ cannot depend on $|\mathbf P|$, on a common rotation of all the vectors $\mathbf n$, or on the length scale of the texture. A density built from first derivatives of $\mathbf n$ and unchanged by such rotations is

$$B_i=\tfrac12\epsilon_{ijk}\,\mathbf n\cdot(\partial_j\mathbf n\times\partial_k\mathbf n),$$

the emergent field, of dimension 1/length². A potential with $\nabla\times\mathbf A=\mathbf B$ has dimension 1/length, so $\int\mathbf A\cdot\mathbf B\,d^3r$ is dimensionless and unchanged by $\mathbf r\to\lambda\mathbf r$. It is even under $\mathbf n\to-\mathbf n$, because $\mathbf B$ is cubic in $\mathbf n$, and odd under a spatial mirror, as a measure of handed linking must be. What remains is a prefactor, derived below:

$$H=\frac1{16\pi^2}\int\mathbf A\cdot\mathbf B\,d^3r .\tag{1}$$

The setting is a periodic cube of side $L$ and volume $V=L^3$, with $\mathbf n=\hat{\mathbf z}$ on all faces.

## Why the integral is an integer

Write $\mathbf n=(\sin\Theta\cos\Phi,\sin\Theta\sin\Phi,\cos\Theta)$. Then

$$\mathbf B=\sin\Theta\,\nabla\Theta\times\nabla\Phi .\tag{2}$$

The flux of $\mathbf B$ through a surface is therefore the solid angle swept by $\mathbf n$ on it, $4\pi$ for one covering of the sphere. $\mathbf B$ is perpendicular to $\nabla\Theta$ and $\nabla\Phi$, so its field lines are curves of constant $\mathbf n$, the preimages.

In $\nabla\cdot\mathbf B$, terms with second derivatives cancel by antisymmetry. The rest is a triple product of $\partial_x\mathbf n,\partial_y\mathbf n,\partial_z\mathbf n$, all perpendicular to $\mathbf n$ and hence coplanar. So $\nabla\cdot\mathbf B=0$ wherever $\mathbf n$ is smooth.

Divide the sphere into patches $d\Omega$. The preimage of each is a thin closed tube of flux $d\Omega$, in which $\mathbf B\,d^3r=d\Omega\,d\mathbf r$. Insert the free-space potential, with $\mathbf R=\mathbf r_1-\mathbf r_2$,

$$\mathbf A(\mathbf r_1)=\frac1{4\pi}\int\frac{\mathbf B(\mathbf r_2)\times\mathbf R}{R^3}d^3r_2,$$

and use $\mathbf B_1\cdot(\mathbf B_2\times\mathbf R)=\mathbf R\cdot(\mathbf B_1\times\mathbf B_2)$:

$$\int\mathbf A\cdot\mathbf B\,d^3r=\iint d\Omega_1d\Omega_2\;\underbrace{\frac1{4\pi}\oint\!\oint\frac{\mathbf R\cdot(d\mathbf r_1\times d\mathbf r_2)}{R^3}}_{\ell_{12}} .$$

The bracket is the circulation, around curve 1, of the potential of a unit flux line on curve 2. By Stokes' theorem it equals the signed number of times curve 2 pierces a surface $S_1$ spanning curve 1. The edge of $S_1$ maps to a single direction, so $\mathbf n$ maps $S_1$ to the sphere as if $S_1$ were closed, and the number of piercings is the degree of that map, the same for every generic $\mathbf n_2$. Exchanging the curves shows independence of $\mathbf n_1$. Hence $\ell_{12}=\ell$ is one integer, the double integral is $(4\pi)^2\ell$, and (1) gives $H=\ell$.

## Solving for the potential

With $\mathbf B(\mathbf r)=\sum_{\mathbf k}\mathbf B_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$, take

$$\mathbf A_{\mathbf k}=\frac{i\mathbf k\times\mathbf B_{\mathbf k}}{k^2}\quad(\mathbf k\ne0),\qquad \mathbf A_0=0 .\tag{3}$$

Its curl is

$$i\mathbf k\times\mathbf A_{\mathbf k}=-\frac{\mathbf k(\mathbf k\cdot\mathbf B_{\mathbf k})-k^2\mathbf B_{\mathbf k}}{k^2}=\mathbf B_{\mathbf k},$$

because $\mathbf k\cdot\mathbf B_{\mathbf k}=0$. A periodic $\mathbf A$ has a curl of zero mean, so $\mathbf B_0=0$ is also required. Uniform faces ensure this: $\int B_i\,d^3r=\oint x_i\mathbf B\cdot d\mathbf S=0$, since the component of $\mathbf B$ normal to a face contains only derivatives within the face.

**Gauge.** Under $\mathbf A\to\mathbf A+\nabla\chi$,

$$16\pi^2\,\delta H=\int\nabla\chi\cdot\mathbf B\,d^3r=\oint\chi\,\mathbf B\cdot d\mathbf S-\int\chi\,\nabla\cdot\mathbf B\,d^3r=0 .\tag{4}$$

**Periodic images.** Inside the cell, the periodic and free-space potentials have the same curl. The cell is simply connected, so they differ by a gradient, and (4) applies. Images therefore cause no power-law error when $\mathbf B\cdot d\mathbf S=0$ on the faces.

## Pseudocode

```
input: P[3,N,N,N], side L, N odd
stop if min|P| is zero or small; n = P/|P|
for j in x,y,z:  d[j] = IFFT( i k[j] FFT(n) )
B = ( n.(d[y] x d[z]), n.(d[z] x d[x]), n.(d[x] x d[y]) )
stop if mean(B) L^2/(4 pi) is not close to 0
stop if n is not uniform on the faces
Bk = FFT(B);  Ak = i k x Bk / k^2;  Ak[k=0] = 0
H = sum( IFFT(Ak).B ) (L/N)^3 / (16 pi^2)
repeat with another N, another L, another gauge
```

An odd $N$ avoids the unpaired highest Fourier mode, whose derivative is not real on the grid.

**Cost.** There are 3 forward and 9 inverse scalar transforms for the derivatives, 3 forward for $\mathbf B$ and 3 inverse for $\mathbf A$: 18 in all, or $O(N^3\log N)$ work. Holding $\mathbf n$, its nine derivatives, $\mathbf B$ and $\mathbf A$ in double precision takes $18\times8N^3$ bytes, about 140 MB at $N=99$, besides spectra and temporary arrays.

**Stability.** Since $|\mathbf A_{\mathbf k}|\le|\mathbf B_{\mathbf k}|/k$ and the smallest $k$ is $2\pi/L$, the root-integral-square norms obey $\|\mathbf A\|\le(L/2\pi)\|\mathbf B\|$. The map (3) is symmetric, so an error $\delta\mathbf B$ changes $16\pi^2H$ by $2\int\mathbf A\cdot\delta\mathbf B+\int\delta\mathbf A\cdot\delta\mathbf B$, and

$$|\delta H|\le\frac{L}{32\pi^3}\left(2\|\mathbf B\|\|\delta\mathbf B\|+\|\delta\mathbf B\|^2\right).$$

The inversion does not amplify short-wavelength errors. The derivatives that form $\mathbf B$ do.

## A texture with known index

Let $Z=(u,v)$ be a unit spinor, with $n_x+in_y=2u^*v$ and $n_z=|u|^2-|v|^2$. Up to a phase $\eta$, $Z=e^{i\eta}(\cos\frac\Theta2,\sin\frac\Theta2e^{i\Phi})$, so

$$\mathbf a\equiv\mathrm{Im}(Z^\dagger\nabla Z)=\nabla\eta+\sin^2\tfrac\Theta2\nabla\Phi,\qquad 2\nabla\times\mathbf a=\sin\Theta\nabla\Theta\times\nabla\Phi=\mathbf B .$$

Thus $\mathbf A=2\mathbf a$ is a potential that needs no Fourier solve, and $H=\frac1{4\pi^2}\int\mathbf a\cdot\nabla\times\mathbf a\,d^3r$. In spherical coordinates choose

$$u=\cos f-i\sin f\cos\theta,\qquad v=e^{i\gamma}\sin f\sin\theta\,e^{i\varphi},\qquad f(r)=\pi\,\mathrm{erfc}(r/w),\tag{5}$$

so that $f$ falls from $\pi$ to 0. With $s=\sin f$, $c=\cos f$ and $f$ used as the radial coordinate, $\mathbf a\cdot d\mathbf r=a_fdf+a_\theta d\theta+a_\varphi d\varphi$ has

$$a_f=-\cos\theta,\quad a_\theta=sc\sin\theta,\quad a_\varphi=s^2\sin^2\theta .$$

The integrand per $df\,d\theta\,d\varphi$ is

$$a_f\partial_\theta a_\varphi-a_\theta\partial_fa_\varphi+a_\varphi(\partial_fa_\theta-\partial_\theta a_f)$$
$$=-2s^2\sin\theta\cos^2\theta-2s^2c^2\sin^3\theta-2s^4\sin^3\theta=-2s^2\sin\theta ,$$

where the last bracket was $(c^2-s^2)\sin\theta-\sin\theta=-2s^2\sin\theta$. Integrating outwards, $\int_\pi^0\sin^2f\,df=-\pi/2$ and the angles give $4\pi$. The total is $4\pi^2$, so $H=+1$.

The density is, in magnitude, twice the volume element $s^2\sin\theta\,df\,d\theta\,d\varphi$ of the unit sphere $|u|^2+|v|^2=1$, so $H$ counts coverings of that sphere. Replacing $(u,v)$ by $(u^q,v^p)$, renormalized, reaches a generic point from $q$ phases of $u$ and $p$ phases of $v$, all with the same orientation, and gives $H=pq$.

## Convergence in grid size, gauge and boundary

The example has $\mathbf n=-\hat{\mathbf z}$ on a ring of radius 4.0 nm, where $f=\pi/2$; this sets $w=8.387$ nm. The phase is $\gamma=-90°$ unless stated.

**Grid size,** at fixed $L=39.6$ nm:

| $h=L/N$ (nm) | $H$, spectral | $H$, central differences |
|---|---|---|
| 1.467 | 0.999978 | 0.529 |
| 0.629 | 1.000000 | 0.889 |
| 0.489 | 1.000000 | 0.931 |
| 0.400 | 1.000000 | 0.953 |

A central difference returns $\partial_x\mathbf n+\frac{h^2}6\partial_x^3\mathbf n+\dots$, so $\mathbf B$, and with it $H$, has an error of order $h^2$. The two finest grids give an order of 1.94. Eliminating the $h^2$ term with $(99/81)^2=1.494$, the squared ratio of the two spacings, gives $0.95346+(0.95346-0.93129)/0.494=0.998$. The spectral derivative does far better because this texture is smooth on the scale of the grid. A wall about as thin as the grid spacing is resolved by neither scheme.

**Gauge.** On the finest grid, (3), the spinor gauge and the axial gauge

$$A_x=\int_{-L/2}^zB_y\,dz',\qquad A_y=-\int_{-L/2}^zB_x\,dz',\qquad A_z=0$$

all give 1.000000. The axial curl has $x$ and $y$ components $-\partial_zA_y=B_x$ and $\partial_zA_x=B_y$; its $z$ component is $-\int(\partial_xB_x+\partial_yB_y)dz'=\int\partial_{z'}B_z\,dz'=B_z$, because $B_z=0$ on the lower face.

Products of sampled fields alias, and the periodic continuation has a small jump at the faces (about 0.01 in $\mathbf n$, because the residual azimuthal tilt has opposite signs on opposite faces), so the grid $\mathbf B$ has a small divergence, and (4) then leaves a residue. For one smooth periodic $\chi$ the residue in $H$ was $2.4\times10^{-5}$ at $N=27$ and $2.3\times10^{-9}$ at $N=99$; nearly all of this fall is complete by $N=45$ ($3.5\times10^{-9}$), and the remaining floor is set by the faces, dropping to about $10^{-12}$ in a 50.9 nm box at $h=0.629$ nm. On the finer grid the same integral with absolute values was 5.1, so the small result is a real cancellation. The residue scales with the chosen $\chi$, so its size is not an estimate of the error in $H$, but its fall under refinement shows, without a known $H$, that the result is becoming insensitive to this change of gauge. The residue is only one weighted average of the divergence. The root-mean-square divergence need not fall with it: here it stays nearly constant from $N=27$ to $N=99$, and it falls about 90-fold when the box is enlarged to 50.9 nm at fixed $h=0.629$ nm. The test does not detect a net flux, which needs the separate test below.

**Boundary,** at fixed $h=0.5$ nm, with $f=2\arctan(a/r)$, $a=4.0$ nm, as a slowly decaying contrast with the same ring:

| $L$ (nm) | largest tilt on the three lower faces, erfc | $\lvert H-1\rvert$, erfc | $\lvert H-1\rvert$, slow tail |
|---|---|---|---|
| 20.5 | 32° | $9.9\times10^{-4}$ | $1.0\times10^{-1}$ |
| 25.5 | 12° | $3.4\times10^{-6}$ | $4.1\times10^{-2}$ |
| 31.5 | 3.1° | $6.5\times10^{-7}$ | $1.5\times10^{-2}$ |
| 40.5 | 0.26° | $2.6\times10^{-9}$ | $3.6\times10^{-3}$ |

The texture sits slightly off centre, so the upper $x$ and $y$ faces tilt a little more than the lower ones, up to 35° in the smallest box. For both profiles the error at this grid spacing is smaller in each larger box of the table. For the erfc profile the fall is not steady: $H-1$ changes sign near $L=25$ nm, which makes the error at 25.5 nm smaller than at slightly larger $L$. The exact crossing, and with it the error at 25.5 nm, shifts with the grid spacing. One small error is therefore no proof that the box is large enough. The slow-tail errors do not follow a single power of $L$ over this range, so extrapolating them with an assumed exponent is unsafe.

**Independent count.** Equation (5) can be inverted for the preimages of $\hat{\mathbf x}$ and $-\hat{\mathbf z}$. The Gauss double integral over these two curves gives 1.000000, with a closest approach of 2.11 nm. The pairs $(p,q)=(2,1)$ and $(1,2)$ both give 2.00000, and reversing the map along $z$ gives $-1.00000$.

## Failure modes

**Net flux.** Consider a skyrmion tube along $z$ with $\Theta=\pi\,\mathrm{erfc}(\rho/w)$ and $\Phi=\varphi+\kappa z$, $\kappa=2\pi/L$, where $\rho$ is the distance from its axis. By (2), $B_z=-n_z'/\rho$ and $B_\varphi=\kappa n_z'$, the prime meaning $d/d\rho$. The net flux is $-4\pi$ and no periodic potential exists, yet (3) still returns one, having dropped $\mathbf B_0$. From $B_\varphi=-A_z'$ and zero mean, $A_z=\kappa(\langle n_z\rangle-n_z)$. The transverse part satisfies $\nabla\times\mathbf A_\perp=(B_z-\langle B_z\rangle)\hat{\mathbf z}$, so integration by parts gives

$$\int\mathbf A_\perp\cdot\mathbf B_\perp\,d^3r=\int A_z(B_z-\langle B_z\rangle)\,d^3r=\int A_zB_z\,d^3r .$$

The total is twice the last integral:

$$H_{\rm returned}=\frac{2}{16\pi^2}\,\kappa L\,(-2\pi)\int_{-1}^{1}(\langle n_z\rangle-m)\,dm=-\langle n_z\rangle .$$

The computed value is $-0.90302$, with $\langle n_z\rangle=0.90302$. This number depends on the ratio of tube to box cross-section and is no Hopf index. A value near an integer is thus no proof of validity, and the mean of $\mathbf B$ must be inspected. For the hopfion the net flux divided by $4\pi$ is about $10^{-11}$.

**Zeros of P.** Add a uniform polarization $bP_s\hat{\mathbf z}$ to $P_s\mathbf n$, with $P_s$ the spontaneous polarization. Then $|\mathbf P|^2/P_s^2=1+b^2+2bn_z\ge(1-b)^2$, with equality on the ring $n_z=-1$. For $b<1$ the direction deforms continuously from the original, and the integer cannot change. At $b=1$ the polarization vanishes on the whole ring. For $b>1$ one can raise $b$ without limit, meeting no zero, and reach a uniform state, so $H=0$. The computed values are 1.00000 at $b=0.5$ and 0.00000 at $b=1.5$. Closer to $b=1$ the direction turns sharply near the ring and needs a finer grid: at $b=0.85$ and $h=0.489$ nm the spectral value is already several percent below 1, although the index is still 1. Normalization hides the event, so $\min|\mathbf P|$ should be reported with $H$.

**Disorder.** Independent normally distributed components of standard deviation 0.15 (about 0.15 rad of tilt in each transverse direction), added to $\mathbf n$ in every 0.40 nm cell before renormalizing, gave a raw value of 0.954 in one realization; this is at the high end, and other realizations typically give about 0.86 with a scatter of a few hundredths. Such noise also breaks the uniform-face condition, so the raw number is not a valid index. Smoothing the vector field with a Gaussian of standard deviation 0.8 nm and then normalizing gave 1.00000. The shortest smoothed vector had length 0.61. If it approached zero, smoothing could itself change the index.

## Electrostatics and the real material

The index contains no energy. To see what this leaves out, take rough values in the regime of lead titanate: $P_s=70$ µC/cm², background permittivity $\epsilon_b=7$, small-signal susceptibility $\chi_s=100$ along the polar axis, and a cell of 0.4 nm. The texture is prescribed, not relaxed.

For $\gamma=-90°$, (5) gives an azimuthal component independent of $\varphi$, which has no divergence, plus $\hat{\mathbf z}-2s^2(\hat{\mathbf z}-\cos\theta\,\hat{\mathbf r})$. The bracket is perpendicular to $\hat{\mathbf r}$, so $\nabla s^2$ does not contribute. With $\nabla\cdot(\cos\theta\,\hat{\mathbf r})=2\cos\theta/r$,

$$\nabla\cdot\mathbf P=4P_s\sin^2\!f\,\frac{\cos\theta}r .$$

With $\epsilon=\epsilon_0\epsilon_b$, the bound charge $-\nabla\cdot\mathbf P$ gives the field $\mathbf E_{\mathbf k}=-\mathbf k(\mathbf k\cdot\mathbf P_{\mathbf k})/(\epsilon k^2)$, with zero mean field in the box. Its energy $\frac\epsilon2\int E^2d^3r$ is 36 018 eV.

The energies and fields in this section carry more digits than the rough material values support; they are kept only for comparison between numerical methods and with the check's output.

For this energy, periodic images do matter. In a large spherical sample of the cubic lattice, the image dipoles $\mathbf p$ give zero field at the centre by symmetry, but the sample has a mean field $-\mathbf p/(3\epsilon V)$. Restoring zero mean adds $\mathbf p/(3\epsilon V)$ and the energy $-p^2/(6\epsilon V)$. Higher multipoles of the image field do not couple to a charge proportional to $\cos\theta$. Removing this term gives 36 796 eV for the isolated texture, equal to a separate free-space radial integral at the printed precision.

The largest field of the bound charge is 213 MV/cm, at the centre of the texture, where it points along the local polarization. The largest component opposing $\mathbf P$ is about 130 MV/cm, near the ring. For comparison, take the Landau energy $-\frac a2P^2+\frac b4P^4$, where $b$ now denotes the quartic coefficient. Its minimum gives $b=a/P_s^2$, and its curvature there, $2a=1/(\epsilon_0\chi_s)$, fixes $a$. The reverse field $aP-bP^3$ is largest at $P=P_s/\sqrt3$:

$$E_{\rm sw}=\frac{P_s}{3\sqrt3\,\epsilon_0\chi_s}=1.52\ \text{MV/cm}.$$

The opposing component is about 85 times larger, and the largest field 140 times larger, far outside what the material could sustain. The prescribed field is a test texture for the algorithm and cannot be an equilibrium state as it stands. Relaxation would have to remove most of the bound charge, or free charge would have to compensate it. In the same periodic box, whose images shift these energies by up to about 3%, changing $\gamma$ alone gives 64 960 eV at 0° and 22 259 eV at $+90°$, with $H=1.00000$ each time: the index does not distinguish textures whose electrostatic energies differ threefold.

One assumption that can fail in a real tetragonal ferroelectric is $|\mathbf P|>0$. Crystal anisotropy favours a few polar directions, and a wall in which $\mathbf P$ shrinks through zero leaves $H$ undefined there; the added-polarization case shows that the number can then move from 1 to 0. Discreteness is milder here: neighbouring dipoles differ by at most 19.3°, and at this spacing central differences lose 4.7% of the index while spectral derivatives lose nothing visible. An index computed from atomistic or phase-field data should therefore be given with $\min|\mathbf P|$, the net flux, the face tilt and its change under grid refinement. The numerical output lists most of the values used here.

## Table of computed values

```
ring radius 4.0 nm, profile width 8.387 nm, box 39.6 nm
N=27, h=1.467 nm: H spectral 0.999978, central 0.52852
N=45, h=0.880 nm: H spectral 1.000000, central 0.79424
N=63, h=0.629 nm: H spectral 1.000000, central 0.88902
N=81, h=0.489 nm: H spectral 1.000000, central 0.93129
N=99, h=0.400 nm: H spectral 1.000000, central 0.95346
central-difference order 1.941, extrapolated H 0.99835
H in gauges: Fourier 1.000000, axial 1.000000, spinor 1.000000
gauge leakage in H: N=27 2.40e-05, N=99 2.28e-09
same integral without cancellation 5.115
Gauss linking number of preimages 1.000000, closest approach 2.11 nm
powers p=2, q=1: H 2.00000
powers p=1, q=2: H 2.00000
mirror image z -> -z of the map: H -1.00000
L=20.5 nm: face tilt 32.20 deg, |H-1| 9.90e-04, slow tail 9.97e-02
L=25.5 nm: face tilt 12.25 deg, |H-1| 3.36e-06, slow tail 4.07e-02
L=31.5 nm: face tilt 3.11 deg, |H-1| 6.48e-07, slow tail 1.45e-02
L=40.5 nm: face tilt 0.26 deg, |H-1| 2.63e-09, slow tail 3.64e-03
net flux/(4 pi): hopfion 1.4e-11, twisted tube -1.00000
twisted tube: returned value -0.90302, mean n_z 0.90302
added P = 0.5 Ps: smallest |P|/Ps 0.502, H 1.00000
added P = 1.5 Ps: smallest |P|/Ps 0.505, H 0.00000
cell 0.40 nm: largest angle between neighbours 19.3 deg
random tilt 0.15 rad per component: raw H 0.9538
smoothed over 0.8 nm: H 1.00000, shortest vector 0.612
Ps 70 uC/cm2, background permittivity 7, susceptibility 100
gamma -90 deg: H 1.00000, electrostatic energy 36018 eV
gamma 0 deg: H 1.00000, electrostatic energy 64960 eV
gamma 90 deg: H 1.00000, electrostatic energy 22259 eV
isolated energy: periodic + dipole term 36796.2 eV, radial 36796.2 eV
largest depolarization field 212.6 MV/cm
intrinsic Landau switching field 1.52 MV/cm
ratio of the two fields 139.7
```
